# Superradiance, Dark Modes and the Photonic Gap in Half-Wave Quantum Wells: a program that tests the result

```python
"""
N quantum wells spaced by half a wavelength: radiative modes and photonic gap.
Result under test: one mode has N times the one-well radiative width and N-1
modes are dark; the bright-mode law ends when a photonic gap forms, while the
dark modes remain dark.
Symbols: E0 = hbar*omega0 exciton energy; G0 = hbar*Gamma0 half width at half
maximum of one well; eta = G0/E0; n = host index; delta = omega - omega0;
u = pi*N*delta/omega0; g = pi*eta*N^2; y = i*u on the damped axis.
Time factor exp(-i omega t): decaying modes have negative imaginary delta.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar, newton

pi = np.pi
E0 = 1.5            # eV
G0 = 3.0e-5         # eV
n = 3.5
eta = G0 / E0
omega0 = E0 * sc.e / sc.hbar
d = pi * sc.c / (n * omega0)
# squared exciton dipole per area that belongs to the chosen width
M2 = 2 * sc.epsilon_0 * n * sc.c * G0 * sc.e / omega0
gap = np.sqrt(2 * E0 * G0 / pi)


def to_meV(u, N):
    return 1e3 * E0 * u / (pi * N)


# ---- thin-slab optics, no sheet formula used ----
def slab_reflection(detuning, N, w=1e-12):
    """Amplitude reflection of N slabs of thickness w (m); detuning in eV."""
    k0 = (E0 + detuning) * sc.e / sc.hbar / sc.c
    q = n * k0
    eps = n**2 + M2 / (sc.epsilon_0 * w * (-detuning) * sc.e)
    k = k0 * np.sqrt(eps + 0j)

    def back(kk, length):
        c, s = np.cos(kk * length), np.sin(kk * length)
        return np.array([[c, -s / kk], [kk * s, c]])
    field = np.array([1.0, 1j * q])
    for j in range(N):
        field = back(k, w) @ field
        if j < N - 1:
            field = back(q, d - w) @ field
    b = field[1] / (1j * q)
    return (field[0] - b) / (field[0] + b)


for x in (-2.0, -0.5, 0.7, 3.0):
    r_sheet = 1j * G0 / (-x * G0 - 1j * G0)
    assert abs(slab_reflection(x * G0, 1) - r_sheet) < 1e-3
    R10 = abs(slab_reflection(10 * x * G0, 10))**2
    # retardation changes the ten-well width by about g/3 = 0.2 percent
    assert abs(R10 - 1 / (1 + x**2)) < 0.01


# ---- modes with the phase frozen at omega0, in units of Gamma0 ----
def coupling(N, phase):
    j = np.arange(N)
    return -1j * np.exp(1j * phase * abs(j[:, None] - j[None, :]))


Nw = 10
half = np.sort(-np.linalg.eigvals(coupling(Nw, pi)).imag)
quarter = np.sort(-np.linalg.eigvals(coupling(Nw, pi / 2)).imag)
assert abs(half[-1] - Nw) < 1e-10 and np.max(abs(half[:-1])) < 1e-10
assert abs(quarter.sum() - Nw) < 1e-10 and quarter[-1] <= Nw / 2 + 1e-10
start = np.zeros(Nw)
start[3] = 1
late = expm(-1j * coupling(Nw, pi) * 20.0) @ start
kept = np.sum(abs(late)**2)
assert abs(kept - (1 - 1 / Nw)) < 1e-9


# ---- dark modes with the true, frequency-dependent phase ----
def zeros_inside(N, strength, radius):
    """Number of modes with |delta|/omega0 < radius, from the phase winding."""
    angle = np.linspace(0, 2 * pi, 1201)
    dets = []
    for z in radius * np.exp(1j * angle):
        m = -z * np.eye(N) + strength * coupling(N, pi * (1 + z))
        dets.append(np.linalg.det(m / radius))
    ph = np.unwrap(np.angle(dets))
    return int(round((ph[-1] - ph[0]) / (2 * pi)))


dark_weak = zeros_inside(6, 1e-4, 3e-4)
all_weak = zeros_inside(6, 1e-4, 2e-3)
dark_strong = zeros_inside(6, 1e-2, 1e-2)
assert (dark_weak, all_weak, dark_strong) == (5, 6, 5)
c = np.random.default_rng(1).normal(size=9)
c -= c.mean()
idx = np.arange(9)
quad = c @ abs(idx[:, None] - idx[None, :]) @ c
assert abs(quad + 2 * np.sum(np.cumsum(c)**2)) < 1e-10


# ---- transfer matrices for (right-going, left-going) amplitudes ----
def cell_and_sheet(u, N):
    s = -1j * pi * eta * N / u
    sheet = np.array([[1 + s, s], [-s, 1 - s]])
    p = np.exp(1j * (pi + u / N))
    return np.diag([p, 1 / p]) @ sheet, sheet


def stack(u, N):
    cell, sheet = cell_and_sheet(u, N)
    return sheet @ np.linalg.matrix_power(cell, N - 1)


def damped(y, N):
    return ((-1)**(N - 1) * stack(-1j * y, N)[1, 1]).real


def bright_y(N):
    return brentq(damped, 0.5 * pi * eta * N**2, 2.0, args=(N,), xtol=1e-13)


# gap edge and penetration from the unit cell
edge = brentq(lambda e: np.trace(cell_and_sheet(pi * e / E0, 1)[0]).real / 2 + 1,
              0.5 * gap, 1.5 * gap, xtol=1e-15)
assert abs(edge / gap - 1) < 1e-4
assert abs(edge * np.tan(pi * edge / (2 * E0)) / G0 - 1) < 1e-7
ev = np.linalg.eigvals(cell_and_sheet(1e-6, 1)[0])
depth = 1 / np.log(np.max(abs(ev)))
assert abs(depth * np.sqrt(2 * pi * eta) - 1) < 1e-3

# first correction to the N-fold width
y20 = bright_y(20)
excess = y20 / (pi * eta * 400) - 1
excess_formula = pi * eta * 399 / 3
assert abs(excess / excess_formula - 1) < 0.05

# merging of the bright pole with a photon-like pole; purely damped poles and
# an exact merging belong to the resonant model used here, with the coupling
# prefactor omega set to omega0 and no antiresonant term; with both restored
# the poles near N_crit have small real shifts and only approach closely
t = brentq(lambda v: v * np.tanh(v) - 1, 0.5, 2)
g_crit = 2 * (t / np.cosh(t))**2
N_crit = np.sqrt(g_crit / (pi * eta))
exists = []
for N in range(100, 140):
    best = minimize_scalar(lambda y: -damped(y, N), bounds=(1.0, 3.5),
                           method="bounded", options={"xatol": 1e-8})
    if -best.fun > 0:
        exists.append(N)
N_last = max(exists)
assert exists == list(range(100, N_last + 1))
assert abs(N_last - N_crit) <= 1     # the wells are counted in whole numbers
K = brentq(lambda v: v / np.cosh(v / 2) - np.sqrt(2 * pi * eta) * 100, 0, 2 * t)
assert abs(K * np.tanh(K / 2) / bright_y(100) - 1) < 2e-3


# poles beyond the merging, followed upward in N
def outgoing(u, N):
    return stack(u, N)[1, 1]


def pole(guess, N):
    return newton(outgoing, guess, x1=guess * (1 + 1e-4), args=(N,),
                  tol=1e-10, maxiter=100)


edge_poles = {}
u, N_old = 1.07 - 2j, 130
for N in range(130, 1001, 5):
    u = pole(u * N / N_old, N)
    N_old = N
    kap = np.sqrt(u**2 - 2 * pi * eta * N**2)
    assert u.real > 0 and u.imag < 0
    assert abs(kap * np.tan(kap / 2) + 1j * u) < 0.02 * abs(u)
    if N in (150, 200, 500, 1000):
        edge_poles[N] = u
N_big = 5000
g_big = pi * eta * N_big**2
u_big = pole(np.sqrt(2 * g_big + pi**2) - 1j * pi**2 / g_big, N_big)
width_big = -to_meV(u_big.imag, N_big)
width_law = 1e3 * E0 / (eta * N_big**3)
assert abs(width_big / width_law - 1) < 0.02
assert abs(to_meV(u_big.real, N_big) / (1e3 * gap) - 1) < 0.01


# half width of the reflection peak on the real frequency axis
def half_widths(N):
    """Half width in meV from transfer matrices and from the smooth envelope."""
    g = pi * eta * N**2
    low, high = 0.3 * min(g, np.sqrt(2 * g)), np.sqrt(2 * g + pi**2)

    def reflected(v):
        m = stack(v, N)
        return abs(m[1, 0] / m[1, 1])**2 - 0.5

    def envelope(v):
        kap = np.sqrt(v**2 - 2 * g + 0j)
        return g / v * abs(np.sin(kap) / kap) - 1
    return (to_meV(brentq(reflected, low, high), N),
            to_meV(brentq(envelope, low, high), N))


hw = {N: half_widths(N) for N in (1, 10, 50, 100, 200, 500, 1000, 5000)}
for from_matrix, from_envelope in hw.values():
    # the envelope ignores the discreteness of the wells
    assert abs(from_envelope / from_matrix - 1) < 1e-3
assert abs(hw[10][0] / (1e4 * G0) - 1) < 0.01
assert abs(hw[5000][0] / (1e3 * gap) - 1) < 0.01

print(f"exciton energy = {E0:.3f} eV; one-well half width = {1e3*G0:.4f} meV")
print(f"host index = {n:.2f}; Gamma0/omega0 = {eta:.3e}")
print(f"well spacing = {d*1e9:.2f} nm")
print(f"squared dipole per area / e^2 = {M2/sc.e**2:.4e}")
print(f"one-well population lifetime = {sc.hbar/(2*G0*sc.e)*1e12:.3f} ps")
print(f"N=10, half-wave: largest width = {half[-1]:.4f} Gamma0")
print(f"N=10, half-wave: largest dark width = {max(abs(half[:-1])):.1e} Gamma0")
print(f"N=10, quarter-wave: largest width = {quarter[-1]:.4f} Gamma0")
print(f"N=10, one well excited: fraction kept = {kept:.4f}")
print(f"N=6, Gamma0/omega0=1e-4: dark modes = {dark_weak}, with bright = {all_weak}")
print(f"N=6, Gamma0/omega0=1e-2 (past merging): dark modes = {dark_strong}")
print(f"N=20: relative excess over N*Gamma0 = {excess:.5f}, "
      f"first-order formula = {excess_formula:.5f}")
print(f"gap half width: formula = {1e3*gap:.4f} meV, unit cell = {1e3*edge:.4f} meV")
print(f"full gap = {2e3*gap:.3f} meV")
print(f"amplitude 1/e depth at gap centre = {depth:.2f} wells")
print(f"merging: t = {t:.5f}, critical g = {g_crit:.5f}, critical N = {N_crit:.2f}")
print(f"last N with a purely damped bright pole (resonant model) = {N_last}")
print(f"width at merging / (N*Gamma0) = {2/g_crit:.4f}")
for N in (1, 10, 50, 100, N_last):
    yb = bright_y(N)
    print(f"N={N}: g = {pi*eta*N*N:.5f}, bright pole half width = "
          f"{to_meV(yb, N):.4f} meV, N*Gamma0 = {1e3*N*G0:.4f} meV")
for N, v in edge_poles.items():
    print(f"N={N}: pole shift = +/-{to_meV(v.real, N):.4f} meV, "
          f"half width = {-to_meV(v.imag, N):.4f} meV")
print(f"N=5000: pole shift = +/-{to_meV(u_big.real, N_big):.4f} meV")
print(f"N=5000: half width = {width_big:.4e} meV, 1/N^3 law = {width_law:.4e} meV")
for N, (v, w) in hw.items():
    print(f"N={N}: reflection half width = {v:.4f} meV, envelope formula = {w:.4f} meV")
print("checks complete")
```

It prints:

```
exciton energy = 1.500 eV; one-well half width = 0.0300 meV
host index = 3.50; Gamma0/omega0 = 2.000e-05
well spacing = 118.08 nm
squared dipole per area / e^2 = 1.5267e-03
one-well population lifetime = 10.970 ps
N=10, half-wave: largest width = 10.0000 Gamma0
N=10, half-wave: largest dark width = 2.5e-16 Gamma0
N=10, quarter-wave: largest width = 3.6779 Gamma0
N=10, one well excited: fraction kept = 0.9000
N=6, Gamma0/omega0=1e-4: dark modes = 5, with bright = 6
N=6, Gamma0/omega0=1e-2 (past merging): dark modes = 5
N=20: relative excess over N*Gamma0 = 0.00848, first-order formula = 0.00836
gap half width: formula = 5.3524 meV, unit cell = 5.3523 meV
full gap = 10.705 meV
amplitude 1/e depth at gap centre = 89.21 wells
merging: t = 1.19968, critical g = 0.87846, critical N = 118.24
last N with a purely damped bright pole (resonant model) = 118
width at merging / (N*Gamma0) = 2.2767
N=1: g = 0.00006, bright pole half width = 0.0300 meV, N*Gamma0 = 0.0300 meV
N=10: g = 0.00628, bright pole half width = 0.3006 meV, N*Gamma0 = 0.3000 meV
N=50: g = 0.15708, bright pole half width = 1.5869 meV, N*Gamma0 = 1.5000 meV
N=100: g = 0.62832, bright pole half width = 4.1014 meV, N*Gamma0 = 3.0000 meV
N=118: g = 0.87487, bright pole half width = 7.4790 meV, N*Gamma0 = 3.5400 meV
N=150: pole shift = +/-5.4411 meV, half width = 5.3706 meV
N=200: pole shift = +/-6.4096 meV, half width = 3.1670 meV
N=500: pole shift = +/-5.9368 meV, half width = 0.4265 meV
N=1000: pole shift = +/-5.5412 meV, half width = 0.0675 meV
N=5000: pole shift = +/-5.3607 meV
N=5000: half width = 5.9723e-04 meV, 1/N^3 law = 6.0000e-04 meV
N=1: reflection half width = 0.0300 meV, envelope formula = 0.0300 meV
N=10: reflection half width = 0.3006 meV, envelope formula = 0.3006 meV
N=50: reflection half width = 1.5728 meV, envelope formula = 1.5728 meV
N=100: reflection half width = 3.3905 meV, envelope formula = 3.3906 meV
N=200: reflection half width = 5.5775 meV, envelope formula = 5.5775 meV
N=500: reflection half width = 5.7379 meV, envelope formula = 5.7379 meV
N=1000: reflection half width = 5.4985 meV, envelope formula = 5.4985 meV
N=5000: reflection half width = 5.3602 meV, envelope formula = 5.3602 meV
checks complete
```
